# Why Growth per Cycle Can Fall While Surface Reactions Accelerate

## Question

A film is grown by alternating pulses of a metal trimethyl, MMe₃, and water, separated by purges. Heating accelerates every elementary reaction on the surface. How can each cycle then deposit less film, and how large is the loss?

## Mechanism: a ceiling that the rate cannot lift

The metal pulse is self-limiting: it stops when the surface can take no more precursor. A faster reaction reaches that end sooner, but does not move it. What matters near saturation is how much the surface can accept.

Part of this capacity is the hydroxyl population left by the water pulse. An OH group accepts a metal fragment and releases methane,

$$\mathrm{M{-}OH+MMe_3\rightarrow M{-}O{-}MMe_2+CH_4}.$$

During the purge before the metal pulse, hydroxyls also react with one another:

$$\mathrm{2\,M{-}OH\rightarrow M{-}O{-}M+H_2O(g)}.$$

This dehydration is thermally activated too. Heating therefore accelerates two processes with different consequences. The metal reaction has a ceiling, and once it is saturated more speed gains nothing. Dehydration lowers the ceiling itself.

## From hydroxyls to thickness

Let $h$ be the number of OH groups per area at the start of the metal pulse, $x$ the number of metal atoms added per area, and $m$ the number of methyl groups per area when crowding stops the uptake. Assume that all OH groups are consumed by then, and that $m$ does not depend on temperature.

The added metal brings $3x$ methyl groups. Each OH removes one as methane, so $h$ of them leave and $m$ remain:

$$3x_s-h=m,\qquad x_s=\frac{m+h}{3}.$$

The subscript $s$ denotes saturation. If the film contains $\rho$ metal atoms per volume, the saturated growth per cycle is

$$G_s=\frac{x_s}{\rho}=\frac{m+h}{3\rho}.$$

$G_s$ is a mean thickness, not a count of complete atomic layers. It contains no rate constant of the metal reaction. Nor is it proportional to $h$: without hydroxyls, precursor can still split on M–O–M bridges and leave all its methyl groups on the surface, which gives $m/(3\rho)$.

The balance does not depend on the order of events. In a test on a patch of 200 nm² with $m=5$ nm⁻² and $h=2$, 5 or 8 nm⁻², adsorption and methane release were chosen in random order until neither was possible. All OH groups were consumed, and the number of metal atoms agreed with $x_s$ to within one atom.

## How many hydroxyls survive the purge

Assume that the water pulse restores the full density $h_{\max}$, and that the purge removes released water without readsorption. Treat the hydroxyls as immobile pairs, each desorbing independently with a barrier $E$. A real surface offers many local environments, represented here by barriers spread uniformly from $E_0$ to $E_0+w$.

In atomic units $\hbar=1$, so Planck's constant is $2\pi$. With no activation entropy, the attempt frequency is

$$\nu=\frac{k_BT}{2\pi}.$$

The probability $n$ that a pair is still present obeys $dn/dt=-\nu e^{-E/k_BT}n$. After a purge of length $t$,

$$n(E)=\exp\!\left(-\nu t\,e^{-E/k_BT}\right).$$

The lost fraction is the average of $1-n$ over the barriers:

$$u=\frac1w\int_{E_0}^{E_0+w}\left[1-\exp\!\left(-\nu t\,e^{-E/k_BT}\right)\right]dE.$$

Substitute $z=\nu t\,e^{-E/k_BT}$. Then $dz=-z\,dE/k_BT$, or $dE=-k_BT\,dz/z$. The minus sign reverses the limits:

$$u=\frac{k_BT}{w}\int_b^a\frac{1-e^{-z}}{z}\,dz,$$

$$a=\nu t\,e^{-E_0/k_BT},\qquad b=\nu t\,e^{-(E_0+w)/k_BT}.$$

Define $\mathrm{Ein}(z)=\int_0^z(1-e^{-s})\,ds/s$, so that $u=(k_BT/w)[\mathrm{Ein}(a)-\mathrm{Ein}(b)]$. For large $a$, split the integral at $s=1$:

$$\mathrm{Ein}(a)=\int_0^1\frac{1-e^{-s}}{s}ds+\ln a-\int_1^a\frac{e^{-s}}{s}ds\;\rightarrow\;\ln a+\gamma.$$

The two remaining integrals combine, as $a\to\infty$, into Euler's constant $\gamma\approx0.577$. For small $b$, $\mathrm{Ein}(b)\approx b$ is negligible. When $a\gg1\gg b$, inserting $\ln a=\ln(\nu t)-E_0/k_BT$ gives

$$u=\frac{E^*-E_0}{w},\qquad E^*=k_BT\,[\ln(\nu t)+\gamma],$$

$$h=h_{\max}\left(1-\frac{E^*-E_0}{w}\right).$$

The energy $E^*$ acts as a moving threshold. Pairs with barriers well below it are lost, and pairs well above it survive. The edge is a few $k_BT$ wide. Although each desorption rate depends exponentially on $1/T$, the threshold moves almost linearly with $T$, and so does the loss.

The spread of barriers is what makes the decline gradual. With one common barrier near $E^*$, the logarithm of the desorption rate would change with temperature at the rate

$$\frac{1}{T}\left(\frac{E}{k_BT}+1\right)\approx\frac{\ln(\nu t)+\gamma+1}{T}.$$

At 475 K, where $\ln(\nu t)+\gamma=32.8$ for the purge used below, the rate would grow by a factor $e$ every 14 K. The hydroxyls would then vanish within a few tens of kelvin.

## The slope of the ceiling

Because $\nu$ is proportional to $T$, $d\ln(\nu t)/dT=1/T$. The product rule gives

$$\frac{dE^*}{dT}=k_B[\ln(\nu t)+\gamma]+k_BT\,\frac1T=k_B[\ln(\nu t)+\gamma+1].$$

Since $dh/dT=-(h_{\max}/w)\,dE^*/dT$, and $m$ and $\rho$ are held fixed,

$$\frac{dG_s}{dT}=-\frac{h_{\max}}{3\rho w}\,k_B[\ln(\nu t)+\gamma+1]<0.$$

An Arrhenius plot of $G_s$ would give the apparent activation energy

$$E_{\rm app}=k_BT^2\frac{d\ln G_s}{dT}=\frac{k_BT^2}{m+h}\frac{dh}{dT}<0.$$

This negative number is not the barrier of any reaction. It describes a shrinking capacity, while every elementary barrier in the model is positive.

The linear law has two ends. If $E^*$ lies well below $E_0$, no pairs are lost and $G_s$ stays at $(m+h_{\max})/(3\rho)$. If it lies well above $E_0+w$, all are lost and $G_s$ levels off at $m/(3\rho)$.

## When the faster metal reaction still wins

A pulse of finite length $\tau$ need not saturate. Let $\Phi$ be the number of precursor impacts per area and time, and $\beta$ the probability that an impact on free capacity reacts:

$$\Phi=\frac{p}{\sqrt{2\pi Mk_BT}},\qquad \beta=e^{-E_a/k_BT}.$$

Here $p$ is the precursor pressure, $M$ the molecular mass and $E_a$ an effective barrier. Assume irreversible uptake, proportional to the free fraction of the capacity:

$$\frac{dx}{dt}=\beta\Phi\left(1-\frac{x}{x_s}\right).$$

With $x=0$ at the start, and with $D=\beta\Phi\tau$ and $y=D/x_s$, integration gives

$$x=x_s(1-e^{-y}).$$

For $y\ll1$, $x\approx D$: growth follows the reaction rate and does not depend on $h$. For $y\gg1$, $x\approx x_s$: growth follows the inventory.

Between these limits both $D$ and $x_s$ change with temperature. The partial derivatives are

$$\frac{\partial x}{\partial D}=e^{-y},\qquad \frac{\partial x}{\partial x_s}=1-e^{-y}-y\,e^{-y}.$$

The last term appears because $y$ contains $1/x_s$. Define the relative slopes

$$\alpha=\frac{d\ln D}{dT}=\frac1T\left(\frac{E_a}{k_BT}-\frac12\right),\qquad \delta=-\frac{d\ln x_s}{dT}.$$

The $-1/2$ comes from the factor $T^{-1/2}$ in the flux at fixed pressure. Then

$$\frac{dx}{dT}=\alpha D\,e^{-y}-\delta x_s\left[1-(1+y)e^{-y}\right].$$

The first term is the gain from faster reaction, and it dies exponentially as the pulse saturates. The second is the loss of inventory, and it survives. Setting the sum to zero and multiplying by $e^y/x_s$ gives the condition for the maximum:

$$\alpha y=\delta(e^y-1-y).$$

Growth falls with temperature when the right side is the larger.

## Numbers for an alumina-like process

The example uses round parameters in the rough regime of alumina grown from trimethylaluminium and water:

- $h_{\max}=10$ nm⁻² and $m=5$ nm⁻².
- Dehydration barriers run from 0.9 to 2.4 eV, so $w=1.5$ eV.
- The metal reaction has $E_a=0.25$ eV, $p=0.1$ Torr and $\tau=0.1$ s.
- The purge lasts 10 s.
- A film density of 3.0 g/cm³ for Al₂O₃ gives $\rho=35.44$ nm⁻³.

At 475 K, $\nu=9.9\times10^{12}$ s⁻¹ and the threshold is $E^*=1.343$ eV. Therefore

$$h=10\left(1-\frac{1.343-0.9}{1.5}\right)=7.05\ \mathrm{nm^{-2}},$$

$$G_s=\frac{5+7.05}{3\times35.44}=0.113\ \mathrm{nm}.$$

The reaction probability is $2.23\times10^{-3}$ and the flux is $1.898\times10^5$ nm⁻² s⁻¹, so $D=42.3$ nm⁻². With $x_s=12.05/3=4.02$ nm⁻², $y=10.5$. The pulse is saturated, and $G=G_s$ to the digits given.

At 575 K the threshold has risen to 1.635 eV, $h$ has fallen to 5.10 nm⁻², and

$$G=\frac{5+5.10}{3\times35.44}=0.095\ \mathrm{nm}.$$

The reaction probability has increased 2.9 times, yet growth per cycle has dropped by 0.018 nm (0.18 Å), or 16% of its value at 475 K. The OH density drops by 28%. The relative loss of growth is smaller because the methyl term $m$ is unchanged.

At 525 K the apparent activation energy is $-0.042$ eV. Its small size reflects the gentle decline of the capacity, not a small reaction barrier.

On the cold side the order is reversed. At 375 K, $y=2.0$ and $G=0.114$ nm, below the ceiling of 0.132 nm. Growth rises to a maximum of 0.123 nm near 410 K, where $y=3.86$. There $(e^y-1-y)/y\approx11$: in relative terms, the exposure rises eleven times as fast as the ceiling falls, but near saturation that advantage is just cancelled.

## Separating the two causes

Each influence can be frozen at its 400 K value while the other follows the temperature. From 350 to 500 K, with OH frozen, growth rises from 0.090 to 0.127 nm and flattens. With the reactive exposure frozen, it falls from 0.130 to 0.106 nm. In this model the loss of OH is therefore sufficient to produce the decline, and acceleration of the metal reaction alone does not produce it.

Pulse and purge times offer a similar separation. With all else fixed, a metal pulse four times as long raises growth by 16% at 375 K. At 575 K the gain is zero to the printed precision. A purge ten times as long adds $\ln10$ to $\ln(\nu t)$, so it lowers $h$ by $(h_{\max}/w)k_BT\ln10$. At 525 K this removes 0.69 nm⁻² of OH and 0.0065 nm of growth per cycle. This holds only without readsorption. For a water reaction probability of $10^{-3}$, a residual water pressure of $10^{-4}$ Torr during the purge shrinks the loss to about 0.1 nm⁻², and $10^{-3}$ Torr removes it, while the decline with temperature remains. Growth that ignores the purge length therefore does not rule out dehydration.

Growth that ignores a longer metal pulse but falls with a longer preceding purge thus points to a loss of capacity during that purge, provided that the water pulse is complete, that even the shorter purge removes all molecular water, and that the precursor neither desorbs nor decomposes. Leftover water would add growth that a longer purge also removes. The pattern alone does not single out dehydration, because hydroxyls lost in another way during the purge would produce it too. A fall with temperature alone is weaker evidence, since precursor desorption, absent here, could also reduce uptake.

## What the model leaves out

For the real alumina process, growth of roughly 0.1 nm per cycle is the right scale, and the example lies there. Its barrier distribution and uptake kinetics are schematic, so the agreement in scale does not validate them individually. The size of the loss is set by the chosen barrier range and is not a prediction for alumina. The slope is proportional to $1/w$, so halving $w$ about the same centre doubles the drop between 475 and 575 K to 0.037 nm. Barriers from 1.8 to 2.8 eV would give practically no decline in that interval.

Real hydroxyls can move. If pairs hop freely and keep a thermal distribution over the sites, the ceilings at 475 and 575 K fall by 4% and 7%, and the drop between them becomes 0.020 nm. A Gaussian barrier distribution with the same mean and standard deviation gives a drop of 0.023 nm. A dehydration prefactor 100 times larger lowers the two ceilings by 10% and 15%, with a drop of 0.021 nm. Each change was made separately, and the decline survives each one.

The constant methyl limit is a more sensitive assumption. If $m$ rose by 1.95 nm⁻² between 475 and 575 K, it would cancel the decline completely. A film denser by 0.1 g/cm³ at 575 K would instead reduce the thickness there by a further 0.003 nm.

The uptake law matters on the cold side. If crowding began only after all hydroxyls were consumed, growth at 375 K would be 0.130 nm instead of 0.114 nm. That exceeds the ceiling at 410 K, so the maximum would move to a lower temperature. The position of the maximum is therefore less secure than the decline beyond it. The model also assumes a complete water pulse at every temperature. In the real alumina process, water can leave methyl groups unreacted at low temperature, which also reduces growth. The cold side of the model therefore does not identify the cause of a measured low-temperature loss.

Two timing errors can be estimated at 575 K. For an assumed water reaction probability of $10^{-3}$, a water pulse of 0.1 s at 0.1 Torr, starting from a bare surface, leaves the OH density 0.006 nm⁻² short. This shortfall depends exponentially on the assumed probability. At $10^{-4}$, the order reported for water in alumina growth, the same pulse would restore only about half of the OH, and a pulse about ten times as long would be needed. A real pulse must also first remove the methyl groups. Dehydration during the metal pulse removes at most 0.003 nm⁻².

Precursor decomposition sets an upper limit on the temperature range. With an assumed barrier of 2.0 eV and the same attempt frequency, 0.035% of the surface methyl groups decompose in 10 s at 575 K, but 15% do so at 675 K. Decomposition can free space for more precursor, so the self-limiting ceiling, and with it this explanation, can no longer be relied on there. The numerical output lists the intermediate temperatures and the individual corrections.

## Numbers as computed

```
full OH density 10.0 nm^-2; methyl limit 5.0 nm^-2
dehydration barriers 0.9 to 2.4 eV
metal-reaction barrier 0.25 eV; pressure 0.1 Torr
metal pulse 0.1 s; water pulse 0.1 s; purge 10 s
film density 3.0 g/cm3; Al density 35.44 nm^-3
T: K; E*: eV; OH: nm^-2; beta, y: no unit; ceiling, G: nm
T=375 E*=1.052 OH=8.98 beta=4.37e-04 y=2.00 ceiling=0.1315 G=0.1138
T=425 E*=1.197 OH=8.02 beta=1.08e-03 y=5.02 ceiling=0.1224 G=0.1216
T=475 E*=1.343 OH=7.05 beta=2.23e-03 y=10.52 ceiling=0.1133 G=0.1133
T=525 E*=1.489 OH=6.08 beta=3.98e-03 y=19.47 ceiling=0.1042 G=0.1042
T=575 E*=1.635 OH=5.10 beta=6.44e-03 y=32.99 ceiling=0.0950 G=0.0950
attempt frequency at 475 K: 9.897e+12 s^-1
precursor flux at 475 K: 1.898e+05 nm^-2 s^-1
ln(nu t)+gamma at 475 K: 32.80
temperature of maximum growth: 409.6 K
growth at maximum: 0.1226 nm
saturation y at maximum: 3.86
growth drop 475 to 575 K: 0.0183 nm = 0.183 angstrom
relative growth drop 475 to 575 K: 16.2 %
relative OH drop: 27.6 %
reaction probability ratio 575/475 K: 2.89
OH slope at 525 K: -0.01948 nm^-2/K
ceiling slope at 525 K: -1.832e-04 nm/K
apparent activation energy at 525 K: -0.0418 eV
tenfold purge, 525 K: OH loss 0.694 nm^-2
tenfold purge, 525 K: growth loss 0.0065 nm
fourfold metal pulse: gain at 375 K 15.6 %
fourfold metal pulse: gain at 575 K -0.0000 %
controls at 350, 400, 450, 500 K, growth in nm:
  OH frozen:   0.0901 0.1221 0.1269 0.1270
  rate frozen: 0.1295 0.1221 0.1144 0.1063
neglected effects, ceilings at 475 and 575 K, then drop, in nm:
  mobile pairs: 0.1085 0.0882 0.0203
  Gaussian barriers: 0.1185 0.0954 0.0231
  prefactor x100: 0.1015 0.0807 0.0208
Gaussian: center 1.65 eV, deviation 0.433 eV
water sticking assumed: 1e-03
OH missed by water pulse, 575 K: 0.0056 nm^-2
OH lost in metal pulse, 575 K, at most: 0.0033 nm^-2
growth at 375 K with late blocking: 0.1305 nm
film denser by 0.1 g/cm3, 575 K: growth loss 0.0031 nm
methyl rise that cancels the drop: 1.95 nm^-2
methyl decomposition barrier assumed: 2.0 eV
methyl decomposed in purge, 575 K: 0.035 %
methyl decomposed in purge, 675 K: 15.1 %
```
